# Kogan's energy-loss formula and hot-electron cooling with dynamic screening: verification in Python

```python
"""Kogan's formula for the power lost by hot electrons to phonons:
  P = sum_q int_0^inf dw/(2 pi hbar) w A_q(w) B_q(w) [n(w,Te) - n(w,TL)]
A_q, B_q: spectral functions (Fourier transforms of commutators) of the
electron density and of the phonon field that multiplies it; n: Bose function;
Te, TL: electron and lattice temperatures.  For sharp phonons and RPA electrons
this is golden-rule cooling with the matrix element divided by eps(q, w_q).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import dawsn, expit


def bose(x):
    return 1.0 / np.expm1(x)


# ---------- Test A: exact dynamics of two coupled oscillator continua ----------
# Units hbar = k_B = 1.  "Electrons": oscillators with an internal interaction
# v rho^2/2, for which the RPA is exact.  Coupling to the "phonons": lam*rho*Phi.
N_OSC, W_MAX, V_INT, LAM = 300, 4.0, 2.0, 0.03
STEP = W_MAX / N_OSC
freq = (np.arange(N_OSC) + 0.5) * STEP


def electron_bare_spectrum(w):
    return w * np.exp(-w**2)


def phonon_spectrum(w):
    return np.exp(-0.5 * ((w - 1.5) / 0.15)**2)


c_e = np.sqrt(2 * freq * electron_bare_spectrum(freq) * STEP / np.pi)
c_p = np.sqrt(2 * freq * phonon_spectrum(freq) * STEP / np.pi)
K_e = np.diag(freq**2) + V_INT * np.outer(c_e, c_e)
K_p = np.diag(freq**2)
cross = LAM * np.outer(c_e, c_p)
K_all = np.block([[K_e, cross], [cross.T, K_p]])
eig_all, vec_all = eigh(K_all)
om_all = np.sqrt(eig_all)


def thermal_covariances(K, T):
    val, vec = eigh(K)
    om = np.sqrt(val)
    coth = 1 / np.tanh(om / (2 * T))
    return (vec * (coth / (2 * om))) @ vec.T, (vec * (om * coth / 2)) @ vec.T


def exact_energies(t, Te, TL):
    xe, pe = thermal_covariances(K_e, Te)
    xp, pp = thermal_covariances(K_p, TL)
    zero = np.zeros((N_OSC, N_OSC))
    X = np.block([[xe, zero], [zero, xp]])
    Pm = np.block([[pe, zero], [zero, pp]])
    cos_m = (vec_all * np.cos(om_all * t)) @ vec_all.T
    sin_over = (vec_all * (np.sin(om_all * t) / om_all)) @ vec_all.T
    sin_times = (vec_all * (np.sin(om_all * t) * om_all)) @ vec_all.T
    Xt = cos_m @ X @ cos_m + sin_over @ Pm @ sin_over
    Pt = sin_times @ X @ sin_times + cos_m @ Pm @ cos_m
    a, b = slice(0, N_OSC), slice(N_OSC, 2 * N_OSC)
    energy_e = 0.5 * (np.trace(Pt[a, a]) + np.sum(K_e * Xt[a, a]))
    energy_p = 0.5 * (np.trace(Pt[b, b]) + np.sum(K_p * Xt[b, b]))
    return energy_e, energy_p


def exact_powers(Te, TL, t1=60.0, t2=160.0):
    e1, p1 = exact_energies(t1, Te, TL)
    e2, p2 = exact_energies(t2, Te, TL)
    return (e1 - e2) / (t2 - t1), (p2 - p1) / (t2 - t1)


def kogan_oscillators(Te, TL, screening):
    w = (np.arange(8000) + 0.5) * W_MAX / 8000
    s = electron_bare_spectrum(w)
    if screening == "dynamic":
        eps = 1 + V_INT * (1 - 2 * w * dawsn(w)) / np.sqrt(np.pi) + 1j * V_INT * s
    elif screening == "static":
        eps = 1 + V_INT / np.sqrt(np.pi)
    else:
        eps = 1.0
    A = 2 * s / np.abs(eps)**2
    B = 2 * LAM**2 * phonon_spectrum(w)
    integrand = w * A * B * (bose(w / Te) - bose(w / TL))
    return np.sum(integrand) * (w[1] - w[0]) / (2 * np.pi)


osc_loss, osc_gain = exact_powers(2.0, 0.5)
osc_equal, _ = exact_powers(1.0, 1.0)
osc_dyn = kogan_oscillators(2.0, 0.5, "dynamic")
osc_stat = kogan_oscillators(2.0, 0.5, "static")
osc_bare = kogan_oscillators(2.0, 0.5, "bare")
# remaining difference: higher orders in the coupling, of relative size lam^2
assert abs(osc_loss / osc_dyn - 1) < 3e-3
assert abs(osc_gain / osc_loss - 1) < 3e-3
assert abs(osc_equal / osc_loss) < 1e-3
assert abs(osc_loss / osc_bare - 1) > 0.2
assert abs(osc_loss / osc_stat - 1) > 0.2

# ---------- Test B: random many-level system, q and -q not equivalent ----------
rng = np.random.default_rng(4)
levels = np.sort(rng.uniform(0, 4, 14))
R = rng.normal(size=(14, 14)) + 1j * rng.normal(size=(14, 14))
density_op = {1: R, -1: R.conj().T}
ph_spec = {1: lambda w: w * np.exp(-w), -1: lambda w: w / (1 + w**2)}
Te_l, TL_l = 1.3, 0.6
pop = np.exp(-levels / Te_l)
pop /= pop.sum()
gap = levels[:, None] - levels[None, :]          # final minus initial energy
up, down = gap > 0, gap < 0
level_loss = level_kogan = 0.0
for s in (1, -1):
    strength = np.abs(density_op[s])**2
    rate = strength * pop[None, :]
    g_up, g_dn = gap[up], -gap[down]
    level_loss -= np.sum(rate[up] * g_up * ph_spec[s](g_up) * bose(g_up / TL_l))
    level_loss += np.sum(rate[down] * g_dn * ph_spec[-s](g_dn)
                         * (1 + bose(g_dn / TL_l)))
    comm = (strength * (pop[None, :] - pop[:, None]))[up]
    level_kogan += np.sum(comm * g_up * ph_spec[s](g_up)
                          * (bose(g_up / Te_l) - bose(g_up / TL_l)))
assert abs(level_loss / level_kogan - 1) < 1e-9

# ---------- Electron gas with polar optical phonons (SI units) ----------
hbar, kB, e, eps0 = sc.hbar, sc.k, sc.e, sc.epsilon_0
mass = 0.07 * sc.m_e
eps_inf, eps_s = 11.0, 13.0
E_LO = 0.036 * e
w_LO = E_LO / hbar
Te, TL = 300.0, 100.0
kT = kB * Te
n_e, n_L = bose(E_LO / kT), bose(E_LO / (kB * TL))
q_LO = np.sqrt(2 * mass * E_LO) / hbar
# |M_q|^2 = C_F / (volume * q^2)
C_F = e**2 * E_LO / (2 * eps0) * (1 / eps_inf - 1 / eps_s)


def coulomb(q):
    return e**2 / (eps0 * eps_inf * q**2)


def chemical_potential(density):
    u = (np.arange(3000) + 0.5) * 12.0 / 3000
    scale = (np.sqrt(2 * mass * kT) / hbar)**3 / np.pi**2

    def excess(eta):
        return scale * np.sum(u**2 * expit(eta - u**2)) * (u[1] - u[0]) / density - 1
    return kT * brentq(excess, -20, 20)


def im_chi0(q, w, mu):
    Eq = (hbar * q)**2 / (2 * mass)
    low = (hbar * w - Eq)**2 / (4 * Eq)
    high = (hbar * w + Eq)**2 / (4 * Eq)
    logs = np.logaddexp(0, (mu - low) / kT) - np.logaddexp(0, (mu - high) / kT)
    return -mass**2 * kT / (2 * np.pi * hbar**4 * q) * logs


def re_chi0(q, w, mu):
    q, w = np.broadcast_arrays(np.atleast_1d(q).astype(float), w)
    Eq = (hbar * q)**2 / (2 * mass)
    k_max = np.sqrt(2 * mass * (max(mu, 0) + 40 * kT)) / hbar
    k = (np.arange(1500) + 0.5) * k_max / 1500
    Ek = (hbar * k)**2 / (2 * mass)
    slope = hbar**2 * k / mass / (4 * kT * np.cosh((Ek - mu) / (2 * kT))**2)

    def primitive(c):
        c = c[:, None]
        return c * k + 0.5 * (k**2 - c**2) * np.log(np.abs((k + c) / (k - c)))
    c_minus = (hbar * w - Eq) * mass / (hbar**2 * q)
    c_plus = (hbar * w + Eq) * mass / (hbar**2 * q)
    total = (primitive(c_minus) - primitive(c_plus)) @ slope * (k[1] - k[0])
    return mass / (2 * np.pi**2 * hbar**2 * q) * total


def dielectric(q, w, mu):
    return 1 - coulomb(q) * (re_chi0(q, w, mu) + 1j * im_chi0(q, w, mu))


log_q = np.linspace(np.log(0.05), np.log(20.0), 600)
q_grid = q_LO * np.exp(log_q)


def kogan_power(mu, inv_eps2):
    """Power per volume from the integral over phonon wavevectors."""
    f = -im_chi0(q_grid, w_LO, mu) * inv_eps2 * q_grid
    return w_LO * C_F / np.pi**2 * (n_e - n_L) * np.sum(f) * (log_q[1] - log_q[0])


def golden_rule_power(mu, inv_eps2):
    """Emission minus absorption, integrated over electron energies."""
    spline = CubicSpline(log_q, inv_eps2).antiderivative()
    x, wt = np.polynomial.legendre.leggauss(400)
    u_max = np.sqrt((max(mu, 0) + 35 * kT) / E_LO)
    u = 0.5 * u_max * (x + 1)
    wt = 0.5 * u_max * wt
    E = E_LO * u**2
    k_low, k_high = u, np.sqrt(u**2 + 1)          # in units of q_LO
    f_low, f_high = expit((mu - E) / kT), expit((mu - E - E_LO) / kT)
    net = (n_L + 1) * f_high * (1 - f_low) - n_L * f_low * (1 - f_high)
    angular = spline(np.log(k_high + k_low)) - spline(np.log(k_high - k_low))
    dos_over_k = mass / (2 * np.pi**2 * hbar**2)  # per spin
    pref = E_LO * (2 * np.pi / hbar) * 2 * dos_over_k**2 * C_F / 2
    return pref * np.sum(wt * 2 * u * E_LO * net * angular)


density = 1e23
mu = chemical_potential(density)

# Im chi0 by direct momentum integration in cylindrical coordinates
q1 = 1.3 * q_LO
Eq1 = (hbar * q1)**2 / (2 * mass)
kz = (E_LO - Eq1) * mass / (hbar**2 * q1)


def fermi_difference(y):
    k_perp2 = 2 * mass * kT * y / hbar**2
    E_a = hbar**2 * (k_perp2 + kz**2) / (2 * mass)
    E_b = hbar**2 * (k_perp2 + (kz + q1)**2) / (2 * mass)
    return expit((mu - E_a) / kT) - expit((mu - E_b) / kT)


direct = quad(fermi_difference, 0, 60, limit=200)[0]
direct *= 2 * np.pi / (2 * np.pi)**3 * mass / (hbar**2 * q1)
direct *= 2 * np.pi * mass * kT / hbar**2
assert abs(direct / -im_chi0(q1, w_LO, mu) - 1) < 1e-6

# Re chi0 by the Kramers-Kronig relation
chi_unit = abs(re_chi0(q1, 0.0, mu)[0])
kk = quad(lambda x: (2 / np.pi) * x * im_chi0(q1, x * w_LO, mu) / chi_unit / (x + 1),
          0, 18, weight="cauchy", wvar=1.0, limit=400)[0]
assert abs(kk - re_chi0(q1, w_LO, mu)[0] / chi_unit) < 1e-4

# f-sum rule for the interacting (RPA) response
w_scan = np.linspace(0, 18, 1801) * w_LO
loss_fn = -im_chi0(q1, w_scan, mu) / np.abs(dielectric(q1, w_scan, mu))**2
f_sum = np.sum(w_scan * loss_fn) * (w_scan[1] - w_scan[0])
f_sum_ratio = f_sum / (np.pi * density * q1**2 / (2 * mass))
assert abs(f_sum_ratio - 1) < 1e-3

results = {}
for n_i in (1e22, 1e23, 1e24):
    mu_i = chemical_potential(n_i)
    factors = {"bare": np.ones_like(q_grid),
               "static": 1 / np.abs(dielectric(q_grid, 0.0, mu_i))**2,
               "dynamic": 1 / np.abs(dielectric(q_grid, w_LO, mu_i))**2}
    powers = {}
    for name, fac in factors.items():
        powers[name] = kogan_power(mu_i, fac)
        check = golden_rule_power(mu_i, fac)
        assert abs(check / powers[name] - 1) < 1e-3
        if n_i == density:
            powers["golden " + name] = check
    assert powers["static"] < powers["bare"]
    assert powers["static"] < powers["dynamic"]
    results[n_i] = powers
    if n_i == density:
        gamma = (2 * C_F / (hbar * q_grid**2) * factors["dynamic"]
                 * -im_chi0(q_grid, w_LO, mu_i))

main = results[density]
print("Oscillator test, hbar = k_B = 1, temperatures 2.0 and 0.5")
print(f"  exact power lost by electrons       {osc_loss:.5e}")
print(f"  exact power gained by phonons       {osc_gain:.5e}")
print(f"  Kogan, dynamic screening            {osc_dyn:.5e}")
print(f"  Kogan, static screening             {osc_stat:.5e}")
print(f"  Kogan, no screening                 {osc_bare:.5e}")
print(f"  equal temperatures: power / above   {osc_equal / osc_loss:.1e}")
print(f"Level test: golden rule / Kogan       {level_loss / level_kogan:.10f}")
print(f"f-sum rule, RPA: integral / exact     {f_sum_ratio:.6f}")
print("Model polar semiconductor")
print(f"  mass                                {mass / sc.m_e:.2f} m_e")
print(f"  eps_inf, eps_s                      {eps_inf:.0f}, {eps_s:.0f}")
print(f"  phonon energy                       {E_LO / e * 1e3:.1f} meV")
print(f"  electron, lattice temperature       {Te:.0f} K, {TL:.0f} K")
print(f"  density                             {density:.1e} m^-3")
print(f"  chemical potential                  {mu / e * 1e3:.2f} meV")
print(f"  Bose function at Te                 {n_e:.5f}")
print(f"  Bose function at TL                 {n_L:.5f}")
print(f"  q_LO = sqrt(2 m E_LO)/hbar          {q_LO:.4e} m^-1")
print(f"  coupling C_F = V q^2 |M_q|^2        {C_F:.4e} J^2 m")
for name in ("bare", "static", "dynamic"):
    print(f"  power density, {name:8s}             {main[name]:.4e} W/m^3")
    print(f"    same, electron-energy integral    {main['golden ' + name]:.4e} W/m^3")
    print(f"    per electron                      {main[name] / density * 1e9:.4f} nW")
print(f"  dynamic, per electron, converted    "
      f"{main['dynamic'] / density / e * 1e3 * 1e-12:.3f} meV/ps")
print("  q/q_LO   1/|eps|^2 static   1/|eps|^2 dynamic")
for r in (0.3, 0.5, 1.0, 2.0):
    st = 1 / abs(dielectric(r * q_LO, 0.0, mu)[0])**2
    dy = 1 / abs(dielectric(r * q_LO, w_LO, mu)[0])**2
    print(f"  {r:5.1f}    {st:10.4f}         {dy:10.4f}")
i_max = int(np.argmax(gamma))
print(f"  largest phonon rate Gamma_q         {gamma[i_max]:.3e} s^-1")
print(f"  its inverse                         {1e12 / gamma[i_max]:.3f} ps")
print(f"  reached at q/q_LO                   {q_grid[i_max] / q_LO:.3f}")
print("Density scan at the same temperatures")
print("  n (m^-3)  plasmon (meV)  bare (nW)  static/bare  dynamic/bare")
for n_i, p in results.items():
    wp = np.sqrt(n_i * e**2 / (eps0 * eps_inf * mass))
    print(f"  {n_i:.0e}   {hbar * wp / e * 1e3:8.2f}     {p['bare'] / n_i * 1e9:8.4f}"
          f"   {p['static'] / p['bare']:8.4f}     {p['dynamic'] / p['bare']:8.4f}")
print("no test failed")
```

Printed output:

```
Oscillator test, hbar = k_B = 1, temperatures 2.0 and 0.5
  exact power lost by electrons       7.30168e-05
  exact power gained by phonons       7.30168e-05
  Kogan, dynamic screening            7.30414e-05
  Kogan, static screening             9.89847e-06
  Kogan, no screening                 4.48401e-05
  equal temperatures: power / above   -7.8e-12
Level test: golden rule / Kogan       1.0000000000
f-sum rule, RPA: integral / exact     1.000000
Model polar semiconductor
  mass                                0.07 m_e
  eps_inf, eps_s                      11, 13
  phonon energy                       36.0 meV
  electron, lattice temperature       300 K, 100 K
  density                             1.0e+23 m^-3
  chemical potential                  -37.76 meV
  Bose function at Te                 0.33057
  Bose function at TL                 0.01557
  q_LO = sqrt(2 m E_LO)/hbar          2.5718e+08 m^-1
  coupling C_F = V q^2 |M_q|^2        1.1694e-49 J^2 m
  power density, bare                 9.3102e+14 W/m^3
    same, electron-energy integral    9.3102e+14 W/m^3
    per electron                      9.3102 nW
  power density, static               7.6124e+14 W/m^3
    same, electron-energy integral    7.6124e+14 W/m^3
    per electron                      7.6124 nW
  power density, dynamic              9.1155e+14 W/m^3
    same, electron-energy integral    9.1155e+14 W/m^3
    per electron                      9.1155 nW
  dynamic, per electron, converted    56.894 meV/ps
  q/q_LO   1/|eps|^2 static   1/|eps|^2 dynamic
    0.3        0.2561             1.6670
    0.5        0.5567             1.0796
    1.0        0.8682             0.9197
    2.0        0.9796             0.9806
  largest phonon rate Gamma_q         2.163e+12 s^-1
  its inverse                         0.462 ps
  reached at q/q_LO                   0.400
Density scan at the same temperatures
  n (m^-3)  plasmon (meV)  bare (nW)  static/bare  dynamic/bare
  1e+22       4.23       9.5137     0.9744       0.9982
  1e+23      13.38       9.3102     0.8176       0.9791
  1e+24      42.32       7.3990     0.4556       0.5187
no test failed
```
